# Gibbs–Helmholtz equations and their integration

**Conventions.** All extensive quantities are molar and belong to a single phase of fixed composition whose sole work is pressure–volume work. The potentials are $G=H-TS$ and $F=U-TS$, with $H=U+PV$, and they are twice continuously differentiable at the temperatures considered, $T>0$. In $\ln T$ the symbol $T$ stands for the number of kelvins.

**Results.** The Gibbs–Helmholtz equations are

$$\left(\frac{\partial (G/T)}{\partial T}\right)_P=-\frac{H}{T^2},\qquad \left(\frac{\partial (F/T)}{\partial T}\right)_V=-\frac{U}{T^2}. \tag{1}$$

If $C_P=a+bT+c/T^2$ at fixed pressure, with constants $a,b,c$, then

$$G(T)=A+BT-aT\ln T-\frac{b}{2}T^2-\frac{c}{2T}, \tag{2}$$

with $A$ and $B$ independent of temperature.

For two phases in equilibrium at $T=\tau$, let $\Delta$ denote the second phase minus the first at the same $T$ and $P$, and let $L=\Delta H(\tau)$. Then

$$\Delta G(T)=L\left(1-\frac{T}{\tau}\right)+\int_\tau^T\left(1-\frac{T}{u}\right)\Delta C_P(u)\,du. \tag{3}$$

The problems below prove these statements in order and apply them to a model of grey and white tin.

## Problem 1. From the potentials to the Gibbs–Helmholtz equations

Prove both equations (1), and show that $H$ is the slope of $G/T$ against $1/T$ at fixed pressure.

**Solution.** The first and second laws give $dU=T\,dS-P\,dV$ for reversible changes. Inserting this into the differentials of $G$ and $F$ yields

$$dG=-S\,dT+V\,dP,\qquad dF=-S\,dT-P\,dV.$$

Hence $(\partial G/\partial T)_P=-S$ and $(\partial F/\partial T)_V=-S$. The quotient rule gives

$$\left(\frac{\partial (G/T)}{\partial T}\right)_P=-\frac{S}{T}-\frac{G}{T^2}=-\frac{G+TS}{T^2}=-\frac{H}{T^2}.$$

The same step at fixed volume, with $F+TS=U$, gives the second equation.

Since $d(1/T)=-dT/T^2$, dividing the first equation by $-1/T^2$ gives

$$\left(\frac{\partial (G/T)}{\partial (1/T)}\right)_P=H.$$

## Problem 2. Integration with a heat capacity function

At fixed pressure let $C_P=a+bT+c/T^2$ between a reference temperature $T_0$ and $T$. Prove (2), and express $A$ and $B$ through $H_0=H(T_0)$ and $G_0=G(T_0)$.

**Solution.** Because $C_P=(\partial H/\partial T)_P$, a first integration gives

$$H(T)=A+aT+\frac{b}{2}T^2-\frac{c}{T},\qquad A=H_0-aT_0-\frac{b}{2}T_0^2+\frac{c}{T_0}.$$

By (1), $G/T$ is an antiderivative of

$$-\frac{H}{T^2}=-\frac{A}{T^2}-\frac{a}{T}-\frac{b}{2}+\frac{c}{T^3}.$$

A second integration therefore gives

$$\frac{G}{T}=\frac{A}{T}+B-a\ln T-\frac{b}{2}T-\frac{c}{2T^2}.$$

Multiplication by $T$ proves (2). Setting $T=T_0$ fixes the second constant:

$$B=\frac{G_0-A}{T_0}+a\ln T_0+\frac{b}{2}T_0+\frac{c}{2T_0^2}.$$

At fixed volume the same two integrations apply with $F$, $U$ and $C_V$ in place of $G$, $H$ and $C_P$. A heat capacity $C_V$ of the same form thus gives $F$ the form (2), with its own constants.

## Problem 3. Two phases anchored at their equilibrium temperature

Two phases of one substance have equal molar Gibbs energies at $\tau$ and at the fixed pressure. Both heat capacity functions are given on an interval around $\tau$, including temperatures at which a phase is metastable. Prove (3), and evaluate it for $\Delta C_P=\Delta a+\Delta b\,T+\Delta c/T^2$.

**Solution.** Subtracting equation (1) for one phase from that for the other gives $d(\Delta G/T)/dT=-\Delta H/T^2$. With $\Delta G(\tau)=0$,

$$\frac{\Delta G(T)}{T}=-\int_\tau^T\frac{\Delta H(u)}{u^2}\,du
=\frac{\Delta H(T)}{T}-\frac{L}{\tau}-\int_\tau^T\frac{\Delta C_P(u)}{u}\,du,$$

where the second step is an integration by parts. Multiplying by $T$ and inserting $\Delta H(T)=L+\int_\tau^T\Delta C_P(u)\,du$ gives (3).

For the stated heat capacity difference, the three elementary integrals yield

$$\Delta G=L\left(1-\frac{T}{\tau}\right)+\Delta a\left(T-\tau-T\ln\frac{T}{\tau}\right)-\frac{\Delta b}{2}(T-\tau)^2-\frac{\Delta c\,(T-\tau)^2}{2T\tau^2}. \tag{4}$$

## Problem 4. The sign of the Gibbs energy difference

Let $\Delta C_P>0$ on an interval $[T_1,T_4]$ with $\tau$ in its interior, and let $\Delta S(T_1)>0$. Show that $\Delta G$ is positive below $\tau$ and negative above it within this interval. Show also that the integral in (3) is negative on both sides of $\tau$.

**Solution.** At fixed pressure $dH=T\,dS$, so $d\Delta S/dT=\Delta C_P/T>0$. Thus $\Delta S(T)\ge\Delta S(T_1)>0$, and $d\Delta G/dT=-\Delta S<0$. A strictly decreasing function that vanishes at $\tau$ has the stated signs.

For $T>\tau$ the factor $1-T/u$ is negative inside the range of integration, so the integral is negative. For $T<\tau$ the factor is positive, but the integration runs downwards, so the integral is again negative.

The condition on $\Delta S(T_1)$ can be checked from the heat capacities. Since $\Delta G(\tau)=0$ implies $\Delta S(\tau)=L/\tau$, integration of $\Delta C_P/T$ gives

$$\Delta S(T)=\frac{L}{\tau}+\Delta a\ln\frac{T}{\tau}+\Delta b(T-\tau)-\frac{\Delta c}{2}\left(\frac{1}{T^2}-\frac{1}{\tau^2}\right). \tag{5}$$

## Problem 5. Grey and white tin in a two-phase model

Take grey tin as the first phase and white tin as the second, so that $\Delta$ means white minus grey. The model uses the following assumed parameters at one fixed pressure:

| Parameter | Assumed value | Unit |
|---|---:|---|
| $\tau$ | 286 | K |
| $L$ | 2000 | J/mol |
| $\Delta a$ | −2 | J/(mol K) |
| $\Delta b$ | 0.011 | J/(mol K²) |
| $\Delta c$ | 50000 | J K/mol |

Find $\Delta G$ at 246, 266, 306 and 326 K, decide which phase is stable between the first and last of these temperatures, and write $\Delta G$ in the form (2).

**Solution.** The first term of (4) is the linear part, and the other three together are the heat capacity part. They give:

| $T$ (K) | Linear part (J/mol) | Heat capacity part (J/mol) | $\Delta G$ (J/mol) |
|---:|---:|---:|---:|
| 246 | 279.72 | -4.91 | 274.81 |
| 266 | 139.86 | -1.23 | 138.63 |
| 306 | -139.86 | -1.23 | -141.09 |
| 326 | -279.72 | -4.95 | -284.67 |

To decide stability over the whole interval, let $T_1$ and $T_4$ be its lower and upper ends. Since $\Delta b$ and $\Delta c$ are positive,

$$\Delta C_P(T)\ge\Delta a+\Delta b\,T_1+\frac{\Delta c}{T_4^2}.$$

The right-hand side is 1.18 J/(mol K), which is positive. Equation (5) gives $\Delta S(T_1)=$ 6.75 J/(mol K), also positive. Both conditions of Problem 4 hold.

At fixed temperature and pressure, the phase with the lower molar Gibbs energy is the stable one of the two. In the model, grey tin is therefore stable from 246 K up to $\tau$, and white tin from $\tau$ up to 326 K. At $\tau$ the two coexist. The heat capacity part lowers $\Delta G$ on both sides: it reduces the driving force towards grey tin below $\tau$ and increases that towards white tin above $\tau$. At 246 K its magnitude is 1.8 percent of the linear part.

For the form (2), apply the constants of Problem 2 to the differences, with $T_0=\tau$, $\Delta H_0=L$ and $\Delta G_0=0$:

$$\Delta A=L-\Delta a\,\tau-\frac{\Delta b}{2}\tau^2+\frac{\Delta c}{\tau},\qquad
\Delta B=-\frac{\Delta A}{\tau}+\Delta a\ln\tau+\frac{\Delta b}{2}\tau+\frac{\Delta c}{2\tau^2}.$$

Their values are $\Delta A=$ 2296.95 J/mol and $\Delta B=$ −17.4646 J/(mol K). The model's Gibbs energy difference is then

$$\Delta G(T)=\Delta A+\Delta B\,T-\Delta a\,T\ln T-\frac{\Delta b}{2}T^2-\frac{\Delta c}{2T},$$

which vanishes at $\tau$ and reproduces the last column of the table.